# Why graphene carriers screen the deformation potential but not strain gauge fields: a numerical check

```python
"""Charge response of the two graphene valleys to strain.

Result under test: a scalar potential U charges both valleys with the same sign
and is screened. A gauge shift a (opposite in the valleys) gives, for massless
cones, no static charge in either valley; its moving longitudinal part gives
tau*(hbar*omega/q)*chi*a_L, which cancels between equally filled valleys.
With a sublattice gap the static charges C(q)*b of the valleys are EQUAL and add.

Symbols: tau = +1, -1 valley; q wave vector (1/nm); a gauge shift (1/nm);
b = i(qx*ay - qy*ax); chi density response per spin and valley (1/(eV nm^2));
m half-gap (eV); mu chemical potential (eV); z = complex drive energy (eV);
D bare scalar deformation potential; beta = -dln(t)/dln(bond length).
Energies are in eV and lengths in nm unless a name ends in _si.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import expit

# Rough typical inputs for doped graphene between boron nitride layers
velocity_si = 1.0e6
bond = 0.142
density_cm2 = 3.0e12
temperature = 300.0
kappa = 4.0
D = 20.0
beta = 3.0
sound_L_si, sound_T_si = 2.0e4, 1.3e4
mass_density_si = 7.6e-7
half_gap = 0.05
strain_amplitude = 1.0e-4
optical_energy = 0.16

e = const.e
hv = const.hbar * velocity_si / e * 1e9
hs = const.hbar * sound_L_si / e * 1e9
kT = const.k * temperature / e
hop = hv / (1.5 * bond)
kF = np.sqrt(np.pi * density_cm2 * 1e-14)
EF = hv * kF
coulomb = e / (4 * np.pi * const.epsilon_0) * 1e9
alpha = coulomb / (kappa * hv)
gauge_energy = hv * beta / (2 * bond)


def band_sum(d_minus, d_plus, w, z, mu, temp):
    """Kubo integrands for the density caused by vertices 1 and w.sigma.

    Hamiltonians are d.sigma at k-q/2 and k+q/2; w lies in the x,y plane.
    """
    e_minus = np.sqrt(sum(c * c for c in d_minus))
    e_plus = np.sqrt(sum(c * c for c in d_plus))
    n1 = [c / e_minus for c in d_minus]
    n2 = [c / e_plus for c in d_plus]
    dot = sum(x * y for x, y in zip(n1, n2))
    n1w = n1[0] * w[0] + n1[1] * w[1]
    n2w = n2[0] * w[0] + n2[1] * w[1]
    cross_w = ((n1[1] * n2[2] - n1[2] * n2[1]) * w[0]
               + (n1[2] * n2[0] - n1[0] * n2[2]) * w[1])
    scalar, gauge = 0.0, 0.0
    for s1 in (1, -1):
        f1 = expit((mu - s1 * e_minus) / temp)
        for s2 in (1, -1):
            f2 = expit((mu - s2 * e_plus) / temp)
            gap = s1 * e_minus - s2 * e_plus
            if z == 0:
                close = np.abs(gap) < 1e-6
                ratio = np.where(close, -f1 * (1 - f1) / temp,
                                 (f1 - f2) / np.where(close, 1.0, gap))
            else:
                ratio = (f1 - f2) / (gap + z)
            scalar = scalar + ratio * 0.5 * (1 + s1 * s2 * dot)
            gauge = gauge + ratio * 0.5 * (s1 * n1w + s2 * n2w
                                           + 1j * s1 * s2 * cross_w)
    return scalar, gauge


x_in, w_in = np.polynomial.legendre.leggauss(160)
x_out, w_out = np.polynomial.legendre.leggauss(40)
x_out, w_out = (x_out + 1) / 2, w_out / 2
radii = np.concatenate([x_in + 1, 2 / x_out])
radial_weights = np.concatenate([w_in, 2 * w_out / x_out**2])


def valley(tau, q, a, z=0, mu=EF, m=0.0, temp=kT, angles=400):
    """Return chi and the gauge-induced density of one valley, one spin."""
    theta = (np.arange(angles) + 0.37) * 2 * np.pi / angles
    kx = radii[:, None] * np.cos(theta)
    ky = radii[:, None] * np.sin(theta)
    measure = (radii * radial_weights)[:, None] / (2 * np.pi * angles)
    ham = [[hv * tau * (kx + s * q[0] / 2), hv * (ky + s * q[1] / 2),
            m * np.ones_like(kx)] for s in (-1, 1)]
    w = (hv * a[0], hv * tau * a[1])
    scalar, gauge = band_sum(ham[0], ham[1], w, z, mu, temp)
    return np.sum(measure * scalar), np.sum(measure * gauge)


# Honeycomb lattice, zigzag direction along x
bonds = bond * np.array([[0, 1], [np.sqrt(3) / 2, -0.5],
                         [-np.sqrt(3) / 2, -0.5]])
K_point = np.array([4 * np.pi / (3 * np.sqrt(3) * bond), 0.0])


def off_diagonal(kx, ky, hoppings):
    return -sum(t * np.exp(1j * (kx * d[0] + ky * d[1]))
                for t, d in zip(hoppings, bonds))


def hopping_change(u):
    return np.array([-hop * beta * (d @ u @ d) / bond**2 for d in bonds])


def strain_gauge(u):
    return -beta / (2 * bond) * np.array([u[0, 0] - u[1, 1], -2 * u[0, 1]])


def lattice(q, u, mu, m, temp, size=900):
    """Whole-zone response per spin to a potential and to traceless strain."""
    cell = np.sqrt(3) * bond * np.array([[1, 0], [0.5, np.sqrt(3) / 2]])
    recip = 2 * np.pi * np.linalg.inv(cell).T
    frac = (np.arange(size) + 0.5) / size
    f1, f2 = np.meshgrid(frac, frac, indexing="ij")
    kx = f1 * recip[0, 0] + f2 * recip[1, 0]
    ky = f1 * recip[0, 1] + f2 * recip[1, 1]
    ham = []
    for s in (-1, 1):
        h = off_diagonal(kx + s * q[0] / 2, ky + s * q[1] / 2, [hop] * 3)
        ham.append([h.real, -h.imag, m * np.ones_like(kx)])
    dt = hopping_change(u)
    change = off_diagonal(kx, ky, dt - dt.mean())
    scalar, gauge = band_sum(ham[0], ham[1], (change.real, -change.imag),
                             0, mu, temp)
    norm = size**2 * abs(np.linalg.det(cell))
    return scalar.sum() / norm, gauge.sum() / norm


# Strain shifts the two Dirac points oppositely
u_test = np.array([[0.3, 0.2], [0.2, -0.5]]) * 1e-3
for tau in (1, -1):
    K = tau * K_point
    step = 1e-5
    grad = [(off_diagonal(*(K + step * v), [hop] * 3)
             - off_diagonal(*(K - step * v), [hop] * 3)) / (2 * step)
            for v in np.eye(2)]
    dh = off_diagonal(*K, hopping_change(u_test))
    shift = np.linalg.solve([[g.real for g in grad], [g.imag for g in grad]],
                            [dh.real, dh.imag])
    assert np.allclose(shift, tau * strain_gauge(u_test), rtol=1e-5, atol=1e-9)

# Static massless response: equal scalar charges, no gauge charge in each valley
q_skew = kF * np.array([np.cos(0.4), np.sin(0.4)])
a_skew = np.array([0.6, -0.8])
static = {tau: valley(tau, q_skew, a_skew) for tau in (1, -1)}
chi_300 = static[1][0].real
assert abs(static[1][0] / static[-1][0] - 1) < 1e-8
static_gauge_ratio = max(abs(static[t][1] / (hv * chi_300)) for t in (1, -1))
assert static_gauge_ratio < 1e-6
chi_cold = -EF / (2 * np.pi * hv**2)
chi_cold_numeric = valley(1, q_skew, a_skew, temp=0.005)[0].real
assert abs(chi_cold_numeric / chi_cold - 1) < 5e-3

# Moving strain: opposite longitudinal charges
z_drive = hs * kF * (1 + 0.5j)
moving = {tau: valley(tau, q_skew, a_skew, z=z_drive, angles=2000)
          for tau in (1, -1)}
for tau in (1, -1):
    expected = tau * z_drive * (q_skew @ a_skew) / kF**2 * moving[tau][0]
    assert abs(moving[tau][1] / expected - 1) < 1e-5
assert abs(moving[1][1] + moving[-1][1]) < 1e-5 * abs(moving[1][1])


# Gapped cones: static charges are equal and add
def hall_cold(mu, q, m):
    arg = 2 * max(abs(mu), m) / np.sqrt((hv * q)**2 + 4 * m**2)
    return 0.0 if arg >= 1 else m / (2 * np.pi * hv * q) * np.arccos(arg)


def hall_thermal(mu, q, m, temp):
    top = np.sqrt((hv * q / 2)**2 + m**2)

    def integrand(level):
        f = expit((mu - level) / temp)
        return hall_cold(level, q, m) * f * (1 - f) / temp
    return quad(integrand, -top, top, points=[-m, m], limit=300)[0]


def curl(q, a):
    return 1j * (q[0] * a[1] - q[1] * a[0])


gapped = {}
for name, mu, q_size, temp in (("gap", 0.0, 0.1, 0.002),
                               ("doped", EF, kF, kT),
                               ("large q", EF, 2.6 * kF, kT)):
    q = q_size * q_skew / kF
    target = hall_thermal(mu, q_size, half_gap, temp)
    if name == "gap":
        target = hall_cold(0.0, q_size, half_gap)
    values = [valley(t, q, a_skew, mu=mu, m=half_gap, temp=temp)[1]
              / curl(q, a_skew) for t in (1, -1)]
    assert abs(values[0] - values[1]) < 1e-7
    assert abs(values[0] - target) < 1e-5
    gapped[name] = values[0].real

# Whole lattice, without expansion about the valleys
u_zigzag = np.diag([1.0, 0.0])
u_armchair = np.diag([0.0, 1.0])
lattice_ratios = []
for q, u in ((np.array([kF, 0.0]), u_zigzag),
             (np.array([0.0, kF]), u_armchair)):
    chi_lat, gauge_lat = lattice(q, u, EF, 0.0, kT)
    assert abs(chi_lat / (2 * chi_300) - 1) < 0.03
    lattice_ratios.append(abs(gauge_lat / (chi_lat * gauge_energy)))
assert max(lattice_ratios) < 0.05
q_arm = np.array([0.0, 0.1])
lattice_gap = []
for m in (2 * half_gap, half_gap):
    total = lattice(q_arm, u_armchair, 0.0, m, 0.002)[1]
    cone = 2 * hall_cold(0.0, 0.1, m) * curl(q_arm, strain_gauge(u_armchair))
    lattice_gap.append((total / cone).real)
assert abs(lattice_gap[1] - 1) < 0.08
assert abs(lattice_gap[1] - 1) < abs(lattice_gap[0] - 1)

# Self-consistent potential when nearly all carriers sit in one valley
q_zig = np.array([kF, 0.0])
a_zig = np.array([1.0, 0.0])
V_q = 2 * np.pi * coulomb / (kappa * kF)
pol = [valley(t, q_zig, a_zig, z=z_drive, mu=mu, angles=2000)
       for t, mu in ((1, np.sqrt(2) * EF), (-1, 0.0))]
system = np.array([[1, 0, -2 * pol[0][0]], [0, 1, -2 * pol[1][0]],
                   [-V_q, -V_q, 1]])
solved = np.linalg.solve(system, [2 * pol[0][1], 2 * pol[1][1], 0])[2]
eps_pol = 1 - 2 * V_q * (pol[0][0] + pol[1][0])
closed = V_q * 2 * (pol[0][0] - pol[1][0]) * z_drive / kF / eps_pol
assert abs(solved / closed - 1) < 1e-5
polarized_ratio = abs(solved) / hv


# Transport rates: explicit spinors and strain against angular averages
def dielectric(theta):
    return 1 + 2 * alpha / np.abs(np.sin(theta / 2))


prefactor = (kF * 1e9 * const.k * temperature * e**2
             / (2 * np.pi * const.hbar**2 * velocity_si * mass_density_si))


def direct_rate():
    start = np.arange(60)[:, None] * 2 * np.pi / 60
    turn = (np.arange(800)[None, :] + 0.5) * 2 * np.pi / 800
    end = start + turn
    qx, qy = np.cos(end) - np.cos(start), np.sin(end) - np.sin(start)
    size = np.hypot(qx, qy)
    qx, qy = qx / size, qy / size
    result = 0.0
    for ex, ey, sound in ((qx, qy, sound_L_si), (-qy, qx, sound_T_si)):
        uxx, uyy, uxy = qx * ex, qy * ey, (qx * ey + qy * ex) / 2
        gx, gy = -gauge_energy * (uxx - uyy), 2 * gauge_energy * uxy
        diag = D * (uxx + uyy) / dielectric(turn)
        up = diag + (gx - 1j * gy) * np.exp(1j * start)
        down = (gx + 1j * gy) + diag * np.exp(1j * start)
        element = (up + np.exp(-1j * end) * down) / 2
        result += np.mean(np.abs(element)**2
                          * (1 - np.cos(turn))) * 2 * np.pi / sound**2
    return prefactor * result


inverse_sound = 1 / sound_L_si**2 + 1 / sound_T_si**2
rate_D_bare = prefactor * D**2 / sound_L_si**2 * np.pi / 2
rate_D = prefactor * D**2 / sound_L_si**2 * quad(
    lambda t: np.sin(t)**2 / 2 / dielectric(t)**2, 0, 2 * np.pi)[0]
rate_g = prefactor * gauge_energy**2 * np.pi * inverse_sound
rate_g_wrong = prefactor * gauge_energy**2 / 2 * inverse_sound * quad(
    lambda t: (1 - np.cos(t)) / dielectric(t)**2, 0, 2 * np.pi)[0]
rate_direct = direct_rate()
assert abs(rate_direct / (rate_D + rate_g) - 1) < 1e-3


def mobility(rate):
    return e * velocity_si / (const.hbar * kF * 1e9 * rate) * 1e4


# Charges for a longitudinal strain wave along zigzag, both spins, bare drive
a_wave = strain_gauge(strain_amplitude * u_zigzag)
wave = {t: valley(t, q_zig, a_wave, z=z_drive, angles=2000) for t in (1, -1)}
to_cm2 = 2e14
eps_kF = 1 - 4 * V_q * chi_cold
gap_potential = V_q * 4 * gapped["doped"] * kF / eps_kF / hv
warp = [abs(off_diagonal(*(K_point + s * np.array([kF, 0])), [hop] * 3))
        for s in (1, -1)]


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Carrier density at zero temperature", density_cm2, "cm^-2")
show("Temperature", temperature, "K")
show("Fermi velocity", velocity_si, "m/s")
show("Bond length", bond, "nm")
show("Environment dielectric constant", kappa)
show("Bare scalar deformation potential D", D, "eV")
show("Bond-hopping exponent beta", beta)
show("LA sound speed", sound_L_si, "m/s")
show("TA sound speed", sound_T_si, "m/s")
show("Sheet mass density", mass_density_si, "kg/m^2")
show("hbar v", hv, "eV nm")
show("Hopping t", hop, "eV")
show("kF", kF, "1/nm")
show("EF", EF, "eV")
show("Gauge energy per unit strain", gauge_energy, "eV")
show("chi per spin and valley, T=0", chi_cold, "1/(eV nm^2)")
show("chi at 300 K over T=0, q=kF, mu=EF", chi_300 / chi_cold)
show("Static gauge/scalar charge, massless cone", static_gauge_ratio, "", 2)
show("Strain amplitude of wave (q=kF, zigzag)", strain_amplitude)
show("Gauge shift ax at K for this wave", a_wave[0], "1/nm")
show("Wave energy hbar omega", z_drive.real * 1e3, "meV")
show("Growth energy of the slow drive", z_drive.imag * 1e3, "meV")
for t, name in ((1, "K"), (-1, "K'")):
    show(f"Scalar charge, {name} (real part)",
         (to_cm2 * D * strain_amplitude * wave[t][0]).real, "cm^-2")
    show(f"Gauge charge, {name} (real part)",
         (to_cm2 * wave[t][1]).real, "cm^-2")
show("Half-gap m in gapped tests", half_gap, "eV")
show("C per spin and valley, mu in gap, q=0.1/nm", gapped["gap"])
show("1/(4 pi)", 1 / (4 * np.pi))
show("C, doped, 300 K, q=kF", gapped["doped"])
show("C, doped, 300 K, q=2.6 kF", gapped["large q"])
show("Lattice/two-cone gap charge, m=0.10 eV", lattice_gap[0])
show("Lattice/two-cone gap charge, m=0.05 eV", lattice_gap[1])
show("Lattice gauge/scalar charge, zigzag q", lattice_ratios[0], "", 3)
show("Lattice gauge/scalar charge, armchair q", lattice_ratios[1], "", 3)
show("Zero-temperature dielectric function at q=kF", eps_kF)
show("Zero-temperature dielectric function at q=2kF", dielectric(np.pi))
show("Scalar rate, unscreened", rate_D_bare, "1/s")
show("Scalar rate, screened", rate_D, "1/s")
show("Gauge rate, unscreened (correct)", rate_g, "1/s")
show("Gauge rate, wrongly screened", rate_g_wrong, "1/s")
show("Total rate from explicit spinors", rate_direct, "1/s")
show("Averaged-rate mobility, correct screening", mobility(rate_D + rate_g), "cm^2/Vs", 3)
show("Averaged-rate mobility, gauge wrongly screened",
     mobility(rate_D + rate_g_wrong), "cm^2/Vs", 3)
show("Neglected: kT/EF", kT / EF, "", 3)
show("Neglected: LA phonon energy at 2kF over kT", 2 * hs * kF / kT, "", 3)
show("Sound/Fermi velocity", sound_L_si / velocity_si, "", 3)
show("One-valley filling, growing drive: |potential|/(hbar v a)", polarized_ratio, "", 3)
show("Doped gapped cones, 300 K, q=kF: potential/(hbar v a)", gap_potential, "", 3)
show("Trigonal warping of energy at kF",
     abs(warp[0] - warp[1]) / (2 * EF), "", 3)
show("Magnitude of velocity-change energy per dilation", beta * EF / 2, "eV", 3)
show("Optical phonon energy, rough", optical_energy, "eV")
show("Optical phonon occupation", 1 / np.expm1(optical_energy / kT), "", 3)
print("success")
```

Printed output:

```
Carrier density at zero temperature: 3e+12 cm^-2
Temperature: 300 K
Fermi velocity: 1e+06 m/s
Bond length: 0.142 nm
Environment dielectric constant: 4
Bare scalar deformation potential D: 20 eV
Bond-hopping exponent beta: 3
LA sound speed: 2e+04 m/s
TA sound speed: 1.3e+04 m/s
Sheet mass density: 7.6e-07 kg/m^2
hbar v: 0.6582 eV nm
Hopping t: 3.09 eV
kF: 0.307 1/nm
EF: 0.2021 eV
Gauge energy per unit strain: 6.953 eV
chi per spin and valley, T=0: -0.07423 1/(eV nm^2)
chi at 300 K over T=0, q=kF, mu=EF: 1.001
Static gauge/scalar charge, massless cone: 2e-17
Strain amplitude of wave (q=kF, zigzag): 0.0001
Gauge shift ax at K for this wave: -0.001056 1/nm
Wave energy hbar omega: 4.041 meV
Growth energy of the slow drive: 2.021 meV
Scalar charge, K (real part): -2.948e+10 cm^-2
Gauge charge, K (real part): 2.032e+08 cm^-2
Scalar charge, K' (real part): -2.948e+10 cm^-2
Gauge charge, K' (real part): -2.032e+08 cm^-2
Half-gap m in gapped tests: 0.05 eV
C per spin and valley, mu in gap, q=0.1/nm: 0.07038
1/(4 pi): 0.07958
C, doped, 300 K, q=kF: 0.0007275
C, doped, 300 K, q=2.6 kF: 0.01018
Lattice/two-cone gap charge, m=0.10 eV: 0.9926
Lattice/two-cone gap charge, m=0.05 eV: 0.9961
Lattice gauge/scalar charge, zigzag q: 0.00362
Lattice gauge/scalar charge, armchair q: 0.00359
Zero-temperature dielectric function at q=kF: 3.188
Zero-temperature dielectric function at q=2kF: 2.094
Scalar rate, unscreened: 9.655e+11 1/s
Scalar rate, screened: 1.411e+11 1/s
Gauge rate, unscreened (correct): 7.857e+11 1/s
Gauge rate, wrongly screened: 1.492e+11 1/s
Total rate from explicit spinors: 9.268e+11 1/s
Averaged-rate mobility, correct screening: 5.34e+04 cm^2/Vs
Averaged-rate mobility, gauge wrongly screened: 1.7e+05 cm^2/Vs
Neglected: kT/EF: 0.128
Neglected: LA phonon energy at 2kF over kT: 0.313
Sound/Fermi velocity: 0.02
One-valley filling, growing drive: |potential|/(hbar v a): 0.00813
Doped gapped cones, 300 K, q=kF: potential/(hbar v a): 0.00314
Trigonal warping of energy at kF: 0.0109
Magnitude of velocity-change energy per dilation: 0.303 eV
Optical phonon energy, rough: 0.16 eV
Optical phonon occupation: 0.00206
success
```
